\section*{Tracking Berry-phase polarization through insulating structures with certified branch choice}

\section{Two end points that mislead}

A chain has a cell of length $a=4$ \AA{} and one pair of electrons per cell. An ion B slides by $+1.2$ \AA{} past the middle of the cell. Before the slide the centre of the electron pair is at $0.8217$ \AA; afterwards it is at $-0.8217$ \AA, each position being known only up to a multiple of $a$. The shortest displacement joining them is $-1.643$ \AA. The electrons in fact move by $+2.357$ \AA. Why is the shorter answer wrong, and how can a computer find the right one?

The chain is a model with round parameters and non-interacting electrons. Attractive Gaussian wells of width $w=0.5$ \AA{} represent the ions:
\begin{equation}
V(x)=-\sum_l\left[D_A e^{-(x-la)^2/2w^2}+D_B e^{-(x-u-la)^2/2w^2}\right],
\end{equation}
with $D_A=10$ eV and $D_B=11.5$ eV. Ion A stays at $0$; B is at $u=1.4+1.2\lambda$ \AA, with $0\le\lambda\le1$. Each ion has charge $+e$ and each electron $-e$. The lowest band is doubly occupied. Its states come from diagonalization in 17 plane waves at 32 equally spaced $k$ points.

Inserting structures between the ends gives the following centres, on a continuous branch, and smallest direct gaps.
\begin{center}
\begin{tabular}{cccc}
$\lambda$ & $u$ (\AA) & $x$ (\AA) & gap (eV)\\
0 & 1.40 & 0.8217 & 3.97\\
0.25 & 1.70 & 1.1095 & 2.07\\
0.50 & 2.00 & 2.0000 & 0.83\\
0.75 & 2.30 & 2.8905 & 2.07\\
1 & 2.60 & 3.1783 & 3.97
\end{tabular}
\end{center}
The unwrapping can be done by hand. With the middle structure alone, the candidates for the first half are $2.0000-0.8217=1.1783$ \AA{} and this value minus 4, that is $-2.8217$ \AA. The nearest is $1.1783$ \AA. The second half gives the same, and the sum is $2.357$ \AA. The quarter points split each half into steps of $0.288$ and $0.891$ \AA{} and leave the sum unchanged. The last centre, $3.1783$ \AA, is the $-0.8217$ \AA{} of the opening plus one cell.

The nearest-branch rule needs each true step to be shorter than $a/2=2$ \AA. The direct step is longer, so it fails. But the rule cannot know the true step in advance. A reliable method needs a criterion that does not presuppose its answer.

\section{What the phase measures}

In the algebra $\hbar=m=e=1$. Write Bloch states as $\psi_{nk}=e^{ikx}u_{nk}$, with $u_{nk}$ normalized in one cell, and let $b=2\pi/a$. Choose $\psi_{n,k+b}=\psi_{nk}$, hence $u_{n,k+b}=e^{-ibx}u_{nk}$. For one band the Wannier function is $W=(a/2\pi)\int dk\,\psi_k$ over one zone. Since $xe^{ikx}=-i\partial_k e^{ikx}$, integration by parts gives
\begin{equation}
xW=\frac a{2\pi}\int dk\,e^{ikx}\,i\partial_k u_k .
\end{equation}
The boundary term vanishes because $\psi_k$ is periodic in $k$. Bloch functions at different $k$ have overlap $(2\pi/a)\delta(k-k')$ times their cell overlap, so
\begin{equation}
x=\langle W|xW\rangle=\frac a{2\pi}\int dk\,A_k,\qquad A_k=i\langle u_k|\partial_ku_k\rangle .
\end{equation}
For $N$ occupied bands $A_k$ is summed over them and $x$ is the sum of their centres.

On a mesh of spacing $\delta$, let $M_k$ be the $N\times N$ matrix $\langle u_{mk}|u_{n,k+\delta}\rangle$. To first order $\det M_k=1+\delta\sum_n\langle u_n|\partial_ku_n\rangle=1-i\delta A_k$. Therefore
\begin{equation}
\phi=-\arg\prod_k\det M_k,\qquad x=\frac{a\phi}{2\pi}.
\label{eq:phase}
\end{equation}
Changing the basis of the occupied states by unitary matrices $U_k$ multiplies $\det M_k$ by $\det U_k^*\det U_{k+\delta}$. These factors cancel around the string, because the closing state is built from the first one. What remains undetermined is a multiple of $2\pi$ in $\phi$, or of $a$ in $x$.

The mesh error is second order. Exchanging the two ends of a link turns $M$ into $M^\dagger$ and reverses its phase. Expanded about the link's midpoint, the phase thus has odd powers of $\delta$ only: $\delta A+\delta^3c+\dots$. Summing over $2\pi/(a\delta)$ links leaves an error of order $\delta^2$, since the equally spaced sum of the smooth periodic $A$ converges faster than any power. For the displacement above, measured against the current integral of the next section, the error is $2.1\times10^{-5}$ \AA{} with 32 points and $5.2\times10^{-6}$ \AA{} with 64, a ratio of four.

\section{The current chooses the branch}

Let the structure change slowly. The derivative of $\phi$ contains
\begin{equation}
\partial_\lambda A=i\sum_n\left[\langle\partial_\lambda u_n|\partial_ku_n\rangle
-\langle\partial_ku_n|\partial_\lambda u_n\rangle
+\partial_k\langle u_n|\partial_\lambda u_n\rangle\right].
\end{equation}
The last term integrates to zero over the zone because the closure factor does not depend on $\lambda$. The first two are $i(z-z^*)=-2\,\mathrm{Im}\,z$, so
\begin{equation}
\frac{d\phi}{d\lambda}=-2\int dk\,\mathrm{Im}\sum_n\langle\partial_\lambda u_n|\partial_ku_n\rangle .
\label{eq:curv}
\end{equation}
Insert a complete set of states $m$. For occupied $m$, the matrices $B_{mn}=\langle u_m|\partial_\lambda u_n\rangle$ and $C_{mn}=\langle u_m|\partial_ku_n\rangle$ are anti-Hermitian; their contribution $\mathrm{Tr}\,B^\dagger C=-\mathrm{Tr}\,BC$ is real and drops out. For empty $m$, differentiating $H|u_n\rangle=E_n|u_n\rangle$ gives $\langle u_m|\partial u_n\rangle=\langle m|\partial H|n\rangle/(E_n-E_m)$. With $u$ as parameter,
\begin{equation}
\frac{dx}{du}=-\frac a\pi\int dk\,\mathrm{Im}\sum_{n\,\mathrm{occ}}\sum_{m\,\mathrm{empty}}
\frac{\langle n|\partial_uH|m\rangle\langle m|\partial_kH|n\rangle}{(E_n-E_m)^2}.
\label{eq:rate}
\end{equation}

This is the physical drift of the electrons. Put $e^{-i\int E_ndt}(|n\rangle+\sum_mc_m|m\rangle)$, with $\langle n|\dot n\rangle=0$, into the Schr\"odinger equation. To first order in the rate, $c_m=i\langle m|\dot n\rangle/(E_m-E_n)$. The velocity operator is $\partial_kH$, and $\langle n|\partial_kH|m\rangle=(E_n-E_m)\langle\partial_kn|m\rangle$. The mean velocity is therefore
\begin{equation}
\partial_kE_n+2\,\mathrm{Re}\sum_m\left(-i\langle\partial_kn|m\rangle\langle m|\dot n\rangle\right)
=\partial_kE_n-2\,\mathrm{Im}\langle\dot n|\partial_kn\rangle .
\end{equation}
The group velocity integrates to zero over a full band, and the rest is Eq.~(\ref{eq:curv}) per unit time. The continuous change of $\phi$ thus measures the charge that flows in the adiabatic limit, and it has no branch freedom.

Integrating Eq.~(\ref{eq:rate}) with 80 Gauss--Legendre points in $u$ and 96 equally spaced points in $k$ gives $2.3567$ \AA. Propagating the Schr\"odinger equation by the Crank--Nicolson method through a smooth switch lasting 160 fs, and integrating the velocity, gives $2.357$ \AA.

Including the ion, the dipole change per cell is
\begin{equation}
\Delta p=e(\Delta u-2\Delta x)=1.2-2(2.3567)=-3.513\ e\,\text{\AA},
\end{equation}
or $-6.639$ $e$ bohr. The end points alone would have given $1.2+2(1.6433)=4.487$ $e$\,\AA, of opposite sign. The two differ by the electronic quantum $2ea=8$ $e$\,\AA.

The effective charge of B is $Z^*=1-2\,dx/du$ in units of $e$. From Eq.~(\ref{eq:rate}) it is $-0.52$ at either end, which are mirror images, and $-9.55$ in the middle. There the pair moves $(1+9.55)/2=5.3$ times as fast as the ion. The gap is smallest there among the tabulated structures. Eq.~(\ref{eq:rate}) contains its inverse square, but the range of $k$ over which the gap stays small narrows in proportion to it. At $u=a/2$, as the two depths approach each other, the rate therefore grows in size roughly as the inverse of the gap. A small gap alone does not make the rate large, because the numerator matters too: with equal wells, the inversion symmetry used in the next section fixes $dx/du=1/2$ however close $u$ comes to $a/2$.

\section{The same ends, two different answers}

A second case shows that no rule using the ends alone can succeed. Give the wells equal depths of $10.75$ eV at both ends, and between them let
\begin{equation}
D_A=10.75\mp0.75\sin\pi\lambda,\qquad D_B=10.75\pm0.75\sin\pi\lambda
\end{equation}
in eV, with the same motion of B. The upper sign makes B deeper on the way, the lower sign A.

At the ends, inversion about $u/2$ exchanges equal wells and maps $x$ to $u-x$. Hence $2x=u$ modulo $a$, and $x$ is $u/2$ or $u/2+a/2$ modulo $a$. The change along the path must be $0.6$ or $2.6$ \AA, modulo 4 \AA. Tracking gives $+2.6$ \AA{} with B deeper and $-1.4$ \AA{} with A deeper. The end structures are identical, yet the transported charge differs by one electron pair moved by one cell.

If one route could be deformed into the other with fixed ends and an open gap, the change would vary continuously. It can take only values spaced by $a$, so it could not vary at all. Every such deformation must therefore meet a closed gap. One closing point is easy to find: with equal wells and $u=a/2$, the true period is $a/2$. The states at $k=\pm\pi/a$ then have equal energy, since $E(k)=E(-k)$, and both fold onto the edge of the zone of length $2\pi/a$, where the two lowest bands touch.

\section{Small plaquettes instead of one large phase}

The remedy is to follow the states as well as the total phase. For neighbouring structures $\lambda$ and $\lambda'$ define $L_k=\langle u_{mk}(\lambda)|u_{nk}(\lambda')\rangle$ and the flux
\begin{equation}
F_k=-\arg\left[\det M_k(\lambda)^*\,\det L_k\,\det M_k(\lambda')\,\det L_{k+\delta}^*\right],
\label{eq:flux}
\end{equation}
taken between $-\pi$ and $\pi$. Each corner of this small loop appears once as a bra and once as a ket, so basis changes cancel. In the sum over $k$ the factors $\det L_k$ pair with their conjugates, including the closing one because $L_{k+b}=L_k$. Hence $\sum_kF_k=\phi(\lambda')-\phi(\lambda)$ modulo $2\pi$. When is it the continuous change itself?

Let $\theta_k$ be the largest angle between the occupied subspaces at $\lambda$ and at a later point $s$ of the interval. If $\theta_k<90^\circ$, choose the basis at $s$ so that $L_k$ is positive Hermitian. In each principal plane a vector then turns from $(1,0)$ to $(\cos\theta,\sin\theta)$, a distance $\sqrt{(1-\cos\theta)^2+\sin^2\theta}=2\sin(\theta/2)$. With $\Delta u_k=u_k(s)-u_k(\lambda)$,
\begin{equation}
M_k(s)-M_k(\lambda)=\Delta u_k^\dagger\,u_{k+\delta}(s)+u_k(\lambda)^\dagger\,\Delta u_{k+\delta}.
\end{equation}
Write $M_k(s)=M_k(\lambda)(1+E)$ and let $\sigma_k$ be the smallest singular value of $M_k(\lambda)$. Then
\begin{equation}
\|E\|\le r_k=\frac{2\sin(\theta_k/2)+2\sin(\theta_{k+\delta}/2)}{\sigma_k}.
\label{eq:r}
\end{equation}
If $r_k<1$, the eigenvalues of $1+E$ lie in a disc of radius $r_k$ around 1, and their arguments are at most $\arcsin r_k$ in size. In this basis $\det L_k>0$, so $F_k=-\arg\det(1+E)$. Provided that
\begin{equation}
r_k<1\quad\text{and}\quad N\arcsin r_k<\pi
\label{eq:test}
\end{equation}
throughout the interval, the sum of these arguments starts at zero, varies continuously and never reaches $\pm\pi$. Thus $\sum_kF_k$ is continuous and starts at zero, as does the change of $\phi$. They agree modulo $2\pi$, so they are equal.

In the chain the largest accepted $|F_k|$ is $0.043$ rad, while the total change is $3.702$ rad, more than $\pi$. The branch is decided where the phases are small.

\section{A certificate between the samples}

Condition (\ref{eq:test}) concerns every point of an interval, but only its ends are computed. A bound $\|\partial_\lambda H\|\le S$ closes this gap in the argument.

Let the interval have width $h$ and direct gaps $g_k$ and $g_k'$ at its ends. An eigenvalue moves by at most $S$ per unit $\lambda$. At distance $s$ from the left end the gap is at least $g_k-2Ss$, and also at least $g'_k-2S(h-s)$. The larger of these is no less than their average,
\begin{equation}
g_k^{\min}=\tfrac12(g_k+g_k')-Sh .
\end{equation}

Next, let $P$ project on the occupied states, $Q=1-P$, and $X=Q(\partial_\lambda P)P$. Differentiating $HP-PH=0$ and taking the $QP$ block gives $HX-XH=-Y$ with $Y=Q(\partial_\lambda H)P$. The solution is
\begin{equation}
X=-\int_0^\infty dt\,e^{-QHQt}\,Y\,e^{PHPt},
\end{equation}
since applying $HX-XH$ produces the integral of a total derivative, equal to $-Y$. The exponentials decay at least as $e^{-gt}$, where $g$ is the gap, so $\|X\|\le S/g$. From $P^2=P$ the derivative of $P$ has only the blocks $X$ and $X^\dagger$, hence $\|\partial_\lambda P\|\le S/g$. In a principal plane the difference of two line projectors has eigenvalues $\pm\sin\theta$. Therefore, as long as the right side is below one,
\begin{equation}
\sin\theta_k\le\frac{Sh}{g_k^{\min}}.
\label{eq:angle}
\end{equation}

For the chain, the steepest slope of a unit Gaussian is $e^{-1/2}/w$, so $S=11.5\times1.2\times0.6065/0.5=16.74$ eV. An allowance of 0.1\% for neighbouring wells makes it $16.76$ eV.

This explains the refinement quantitatively. Take $\sigma_k=1$ and equal angles on the two sides of a plaquette. Then $r_k<1$ means $4\sin(\theta/2)<1$, or $\sin\theta<0.484$. Equation (\ref{eq:angle}) gives $Sh<0.326\,\bar g$, with $\bar g$ the mean end gap. For $\bar g=3.97$ eV this allows $h<0.077$; the longest bisected interval below it is $1/16$. For $\bar g=0.83$ eV it allows $h<0.016$, hence $1/64$. These are steps of B of $0.075$ and $0.019$ \AA, the largest and smallest that the refinement produced. It used 41 structures.

\section{The method in general}

The assumptions are a fixed cell, a fixed set of $k$ strings, a constant number $N$ of occupied bands, and ion positions followed continuously. The certificate holds for the chosen $k$ points. It does not exclude a gap that closes between them, so the result must also be checked with a finer $k$ mesh.

\begin{enumerate}
\item Compute the occupied states, links $M_k$ and gaps at the given structures. Place the neighbouring pairs in a list.
\item For a pair, bound $\theta_k$ by Eq.~(\ref{eq:angle}) and evaluate $r_k$. If $g_k^{\min}\le0$ or the bound on $\sin\theta_k$ reaches one, the pair fails.
\item If condition (\ref{eq:test}) holds at every $k$, add $\sum_kF_k$ to the phase. Otherwise compute the midpoint structure and treat both halves.
\item If a failing interval has reached a preset minimum width, stop and report it.
\end{enumerate}

The last step matters physically. With both wells $10.75$ eV deep throughout, the gap closes at $\lambda=0.5$. With a minimum width of $2^{-12}$, the procedure stops at the interval from $0.49878$ to $0.49902$, shortly before the closing point. No polarization change is assigned. A stop can also mean that the minimum width is too large for a small but open gap.

Nothing above is limited to one band. With the two lowest bands filled on the original path, the sum of centres changes by $1.1836$ \AA{} by tracking and by $1.1835$ \AA{} from Eq.~(\ref{eq:rate}). Neutrality now needs ions of charge $+2e$, and $\Delta p=2(1.2)-2(1.1836)=0.033$ $e$\,\AA. The large dipole change of the first case belongs to its filling.

\section{When no bound is available}

In a self-consistent calculation $S$ is usually not known. One can then measure $\theta_k$ at the end of the interval: the smallest singular value of $L_k$ is $\cos\theta_k$. Used in Eq.~(\ref{eq:r}), this needs 7 structures for the chain instead of 41 and gives the same displacement. It is a heuristic, since it assumes that the states do not wander between the samples.

A closed cycle defeats it. Let
\begin{align}
u&=2-0.6\cos2\pi\lambda\ \text{\AA},\\
D_{A,B}&=10.75\mp0.75\sin2\pi\lambda\ \text{eV},
\end{align}
the upper sign for A. B advances while it is the deeper well and returns while it is the shallower one. The two halves have the same ends as the routes of the second case and the same order of well depths, which suggests that the centre moves by $2.6-(-1.4)=4$ \AA. The certified procedure confirms this with 129 structures. The overlap criterion, given only $\lambda=0$ and $\lambda=1$, sees identical states, accepts the interval and returns zero. Intermediate structures must therefore be supplied from the start. Where only the ions move, the dipole change of each accepted step can also be compared with the mean effective charge at its ends times the ionic displacement. This does not replace the intermediate structures, since for coinciding ends both quantities are zero.

\section{Many strings in a solid}

In three dimensions there is one string for each transverse wavevector. A string runs along a primitive reciprocal lattice vector $\mathbf b$ and gives $x=\phi/|\mathbf b|$. In this section $a$ therefore means $2\pi/|\mathbf b|$, the spacing of the lattice planes normal to the string, which equals a lattice constant only when that lattice vector is parallel to $\mathbf b$. The displacements $\Delta R_i$ are components along $\mathbf b$. For cell volume $\Omega$, the change of polarization along the string direction is
\begin{equation}
\Delta P=\frac e\Omega\left(\sum_iZ_i\Delta R_i-2\overline{\Delta x}\right),
\end{equation}
where the bar averages over strings. The strings must be put on consistent branches before the average is taken. Unwrapping each one along the path does this.

As a model of transverse dispersion, let $D_B$ take the values $18.5$, $15$, $11.5$ and $15$ eV on four strings, with $D_A=10$ eV and the original motion of B. The tracked changes are $1.682$, $1.934$, $2.357$ and $1.934$ \AA, with mean $1.977$ \AA. Comparing only the ends replaces the third by $-1.643$ \AA, because it alone exceeds $a/2$. The mean becomes
\begin{equation}
\frac{1.682+1.934-1.643+1.934}4=0.977\ \text{\AA}.
\end{equation}
The error is $a/4$, one cell on one string out of four. Adding whole quanta to the averaged polarization cannot remove it, so the branches must be made consistent before averaging. If the gap stays open along the whole path at every transverse wavevector, the displacement varies continuously from string to string. With closely spaced strings one can then also join the centres continuously across the strings at each end. Open gaps at the two ends alone are not enough. This leaves a single multiple of $a$, common to all strings, which following one string along the path can settle.
